# The Zero-Momentum Biphonon of an Anharmonic Chain

## Problem

A chain of identical bonds, numbered by \(i\), carries quanta of a stiff bond vibration. A quantum can pass to a neighbouring bond, and two quanta in the same bond attract each other. The model is

\[
H=-J\sum_i\left(b_{i+1}^\dagger b_i+b_i^\dagger b_{i+1}\right)-\frac U2\sum_i n_i(n_i-1),\qquad n_i=b_i^\dagger b_i ,
\]

with \(U>0\) and \(J\) real, nonzero and of either sign. The chain is infinite and its spacing is the unit of length. The energy \(\hbar\omega_0\) of each quantum has been left out of \(H\), so two-quantum energies are measured from \(2\hbar\omega_0\). Two quanta in one bond then have energy \(-U\) when \(J=0\).

A biphonon is a bound state of two quanta: the probability of finding them a distance \(r\) apart falls to zero as \(r\) grows.

1. Find the energy of the biphonon with total momentum \(K=0\), and decide how many there are and how large \(U\) must be.
2. Find how often both quanta sit in the same bond.
3. For a row of Si–H bonds on silicon, take the rough values \(\hbar\omega_0=260\) meV, \(U=10\) meV and \(J=-0.15\) meV. Find where the biphonon lies and how mobile it is compared with a single quantum.

## First estimate by scaling

The model has two energies, \(J\) and \(U\). The sign of \(J\) does not matter for the pair energy: replacing \(b_i\) by \((-1)^ib_i\) turns \(J\) into \(-J\) and leaves the attraction alone. It shifts the momentum of each quantum by \(\pi\), hence that of a pair by \(2\pi\), which is no change. The answer can therefore be estimated from the ratio \(U/|J|\) in its two limits.

**Strong attraction, \(U\gg|J|\).** The pair starts in one bond with energy \(-U\). One hop leads to two singly occupied neighbours, with energy 0. The matrix element is \(-\sqrt2J\), because \(b_i\) acting on two quanta gives \(\sqrt2\). A second hop, with the same matrix element, either restores the original pair or completes its transfer to the neighbour. The product of the two matrix elements is \(2J^2\), and the energy denominator is \(-U-0=-U\).

Each of the two neighbours thus gives a diagonal shift \(-2J^2/U\) and a transfer amplitude \(-2J^2/U\). In a pair state of momentum \(K\), the two transfers add with phases \(e^{\pm iK}\), so that

\[
E(K)\simeq-U-\frac{4J^2}{U}-\frac{4J^2}{U}\cos K,
\qquad
E(0)\simeq-U-\frac{8J^2}{U}.
\tag{1}
\]

**Weak attraction, \(U\ll|J|\).** Two free quanta with opposite momenta \(\pm q\) have energy \(-4J\cos q\), whose minimum is \(-4|J|\). Near the minimum the energy rises as \(2|J|p^2\), where \(p\) is the distance of \(q\) from the minimum. Let the relative wave function have the smooth envelope \(e^{-|x|/\ell}/\sqrt\ell\) with \(\ell\gg1\). Its mean \(p^2\) is \(1/\ell^2\), and its probability at contact is \(1/\ell\). The energy is

\[
E\simeq-4|J|+\frac{2|J|}{\ell^2}-\frac U\ell .
\]

Setting the derivative with respect to \(1/\ell\) to zero gives \(4|J|/\ell=U\), so \(\ell=4|J|/U\). Inserting this gives \(U^2/(8|J|)-U^2/(4|J|)\) for the last two terms, and

\[
E(0)\simeq-4|J|-\frac{U^2}{8|J|}.
\tag{2}
\]

The size \(\ell\) falls to one lattice spacing near \(U=4|J|\), where the smooth envelope loses its meaning. The crossover between the two estimates is expected there.

## Exact solution

### From two quanta to one relative coordinate

Write a two-quantum state as

\[
|\Psi\rangle=\frac1{\sqrt2}\sum_{m,n}\psi(m,n)\,b_m^\dagger b_n^\dagger|0\rangle,
\qquad \psi(m,n)=\psi(n,m).
\]

The commutator of \(\sum_i(b_{i+1}^\dagger b_i+b_i^\dagger b_{i+1})\) with \(b_m^\dagger\) is \(b_{m+1}^\dagger+b_{m-1}^\dagger\), so hopping moves each quantum separately. The attraction gives \(-U\) if \(m=n\) and zero otherwise. Comparing coefficients in \(H|\Psi\rangle=E|\Psi\rangle\) gives

\[
\begin{aligned}
E\psi(m,n)=&-J\big[\psi(m+1,n)+\psi(m-1,n)\\
&+\psi(m,n+1)+\psi(m,n-1)\big]-U\delta_{mn}\psi(m,n).
\end{aligned}
\]

Translation symmetry allows the form \(\psi(m,n)=e^{iK(m+n)/2}\varphi(r)\), with \(r=m-n\) and \(-\pi<K\le\pi\). Exchange symmetry requires \(\varphi(-r)=\varphi(r)\). Raising \(m\) by one gives \(e^{iK/2}\varphi(r+1)\), and lowering \(n\) by one gives \(e^{-iK/2}\varphi(r+1)\). Their sum is \(2\cos(K/2)\,\varphi(r+1)\). The other two terms give \(2\cos(K/2)\,\varphi(r-1)\) in the same way. Hence

\[
-t\left[\varphi(r+1)+\varphi(r-1)\right]-U\delta_{r0}\varphi(r)=E\varphi(r),
\qquad t=2J\cos\frac K2 .
\tag{3}
\]

The factor 2 in \(t\) appears because either quantum can change the separation. At \(K=0\), \(t=2J\).

The \(\sqrt2\) of the first estimate is contained in (3). For \(m\ne n\), the terms \((m,n)\) and \((n,m)\) describe the same normalized state, whose amplitude is \(\sqrt2\,\psi(m,n)\). For \(m=n\), \((b_m^\dagger)^2|0\rangle=\sqrt2\,|2_m\rangle\), and the amplitude is \(\psi(m,m)\). In normalized states the link between \(r=0\) and \(r=1\) is therefore \(-\sqrt2\,t\), while all later links are \(-t\).

### The bound state

Take \(t\ne0\) first. For \(r\ge1\) the attraction is absent, and a trial solution \(\lambda^r\) requires

\[
E=-t\left(\lambda+\frac1\lambda\right).
\tag{4}
\]

The two roots for \(\lambda\) have product 1. If \(|E|\le2|t|\), both lie on the unit circle and no solution decays; these energies form the continuum of two unbound quanta, \(E=-2t\cos q\). At \(K=0\) it fills the interval from \(-4|J|\) to \(4|J|\). If \(|E|>2|t|\), one root has \(|\lambda|<1\), and a bound state must use that root alone.

Thus \(\varphi(r)=C\lambda^r\) for \(r\ge1\). Equation (3) at \(r=1\) then fixes \(\varphi(0)=C\), and exchange symmetry gives \(\varphi(r)=C\lambda^{|r|}\) everywhere. At \(r=0\) both neighbours have the value \(C\lambda\), so

\[
E=-U-2t\lambda .
\tag{5}
\]

Equating (4) and (5) and adding \(2t\lambda+U\) to both sides gives

\[
U+t\lambda-\frac t\lambda=0
\quad\Longrightarrow\quad
t\left(\frac1\lambda-\lambda\right)=U
\quad\Longrightarrow\quad
t\lambda^2+U\lambda-t=0 .
\tag{6}
\]

The roots of this quadratic are

\[
\lambda_\pm=\frac{-U\pm\sqrt{U^2+4t^2}}{2t},\qquad \lambda_+\lambda_-=-1 .
\]

For \(U>0\) the two terms in the numerator of \(\lambda_-\) add and those of \(\lambda_+\) partly cancel. Hence \(|\lambda_+|<1<|\lambda_-|\), and \(\lambda_+\) is the one allowed root. Inserting it in (5) gives

\[
E=-U-\left(-U+\sqrt{U^2+4t^2}\right)=-\sqrt{U^2+4t^2}.
\]

With \(t=2J\cos(K/2)\),

\[
E(K)=-\sqrt{U^2+16J^2\cos^2(K/2)},
\qquad
\boxed{E(0)=-\sqrt{U^2+16J^2}} .
\tag{7}
\]

At \(K=\pi\), \(t=0\) and (3) puts the bound pair in one bond with energy \(-U\), in agreement with (7). The amplitudes for breaking the pair by moving one quantum or the other cancel there.

There is one biphonon at \(K=0\) for every \(U>0\). It lies below the continuum by \(\sqrt{U^2+16J^2}-4|J|\), which is positive. If \(U\) were negative, \(\lambda_-\) would be the decaying root, and the same steps would give a pair at \(+\sqrt{U^2+16J^2}\), above the continuum.

### Why any attraction binds

A momentum form of (3) shows why no minimum \(U\) is needed. Define \(\tilde\varphi(k)=\sum_r e^{-ikr}\varphi(r)\) and the one-quantum energy \(\varepsilon(k)=-2J\cos k\). At \(K=0\), equation (3) becomes \([2\varepsilon(k)-E]\tilde\varphi(k)=U\varphi(0)\). Dividing by the bracket and averaging over \(k\), which returns \(\varphi(0)\) on the left, gives

\[
1=U\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,\frac1{2\varepsilon(k)-E}
=\frac{U}{\sqrt{E^2-16J^2}} .
\tag{8}
\]

To obtain the integral, write the denominator as \(s(1-2\mu\cos k+\mu^2)\) with \(|\mu|<1\), so that \(|E|=s(1+\mu^2)\) and \(4J=2s\mu\). The geometric series gives

\[
\frac{1-\mu^2}{1-2\mu\cos k+\mu^2}=1+2\sum_{n\ge1}\mu^n\cos nk ,
\]

whose average is 1. The integral is thus \(1/[s(1-\mu^2)]\), and \(s^2(1-\mu^2)^2=E^2-16J^2\). Equation (8) again yields \(E^2=U^2+16J^2\). Its right side grows without limit as \(E\) approaches \(-4|J|\) from below, so even a small \(U\) can satisfy it.

### How close the quanta are

In normalized states the probability of separation \(r\ge1\) is \(P_r=2\lambda^{2r}P_0\). Since the probabilities sum to 1,

\[
P_0=\frac1{1+2\lambda^2/(1-\lambda^2)}=\frac{1-\lambda^2}{1+\lambda^2}.
\]

Dividing (6) by the negative of (4) gives the same fraction, so at \(K=0\)

\[
P_0=\frac U{|E|}=\frac U{\sqrt{U^2+16J^2}} .
\tag{9}
\]

This also equals \(-\partial E/\partial U\), as it must, because \(U\) multiplies minus the number of doubly occupied bonds.

For \(J=1\) and \(U=3\) in common units, \(E(0)=-\sqrt{9+16}=-5\) and \(\lambda=(5-3)/4=0.5\). The pair shares a bond with probability \(P_0=3/5=0.6\). The ratio \(P_1/P_0\) is \(2\lambda^2=0.5\), and \(P_2/P_1\) is \(\lambda^2=0.25\).

## Comparison of the estimate with the exact result

Expanding the square root in (7) at \(K=0\) gives

\[
\begin{aligned}
E(0)&=-U-\frac{8J^2}{U}+\frac{32J^4}{U^3}-\cdots &&(U\gg|J|),\\
E(0)&=-4|J|-\frac{U^2}{8|J|}+\frac{U^4}{512|J|^3}-\cdots &&(U\ll|J|).
\end{aligned}
\]

Both estimates have the right leading correction, and both lie too low. With \(s=U/(4|J|)\), the squared ratios of (1) and (2) to the exact energy are

\[
1+\frac1{4s^2(1+s^2)}\quad\text{and}\quad 1+\frac{s^4}{4(1+s^2)} .
\]

The first falls with \(s\), the second rises, and they meet at \(s=1\), the expected crossover. There both estimates give \(-6|J|\), while the exact energy is \(-4\sqrt2\,|J|\simeq-5.66|J|\). If the better estimate is used on each side, the error in \(E(0)\) is at most 6.1% of the exact value.

The binding energy below the continuum is a harder quantity, because \(4|J|\) has been subtracted. At the crossover it is estimated as \(2|J|\) against the exact \(1.66|J|\), an error of 21% of the exact value. For weak attraction the estimate recovers: with \(J=1\) and \(U=0.2\), the exact binding is 0.004997 and the estimate is 0.005000.

## A row of Si–H bonds

Si–H bonds passivate silicon in transistors, and two quanta in one bond are a step up the vibrational ladder towards breaking it. Consider a dimer row on Si(001) covered with one hydrogen per silicon atom. The values in the problem are rough typical ones, and the model keeps one bond per dimer.

The attraction comes from the softening of the bond. A Morse oscillator has levels \(\hbar\omega_e(n+\tfrac12)-\hbar\omega_ex_e(n+\tfrac12)^2\). Its first step is \(\hbar\omega_e-2\hbar\omega_ex_e\) and its second is \(\hbar\omega_e-4\hbar\omega_ex_e\). The second quantum is cheaper by \(U=2\hbar\omega_ex_e\). For \(\hbar\omega_0=260\) meV and \(U=10\) meV, this means \(\hbar\omega_e=270\) meV and \(x_e=10/540\simeq0.0185\). The negative \(J\) places the in-phase motion at the top of the one-quantum band.

**Position.** From (7),

\[
E(0)=-\sqrt{10^2+16(0.15)^2}\ \text{meV}=-\sqrt{100.36}\ \text{meV}\simeq-10.018\ \text{meV}.
\]

The biphonon thus lies near \(520-10=510\) meV above the ground state, or roughly 4100 cm\(^{-1}\). The continuum at \(K=0\) begins at \(-4|J|=-0.60\) meV, so the gap is 9.4 meV. By (9), the two quanta share a bond with probability \(10/10.018\simeq0.998\).

**Mobility.** The one-quantum band is \(4|J|=0.60\) meV wide. The biphonon band has width \(E(\pi)-E(0)=\sqrt{U^2+16J^2}-U\simeq0.018\) meV, which is 33 times narrower. By (1), the pair hops with amplitude \(2J^2/U=0.0045\) meV. The hopping time \(\hbar/|J|\) is 4.4 ps for one quantum, and the corresponding time for the pair is 146 ps. In this model the pair is slow because it must pass through a state that costs \(U\).

**What the model leaves out.** Each real dimer carries a second Si–H bond. If it couples with the same \(J\), the one-quantum energies become \(-2J\cos k\mp J\). There are then two biphonons at \(K=0\), odd and even under exchange of the two bonds of every dimer. The odd one has one quantum in each branch, so the terms \(\mp J\) cancel and its energy stays at (7). The even one has both quanta in the same branch. Solving the first equality in (8) numerically, with the average taken over both branches, lowers it by a further 0.009 meV. This is half the hopping shift of 0.018 meV, as (1) suggests: each neighbour contributes \(-4J^2/U\) at \(K=0\), and the second bond adds one neighbour to two.

Equal couplings are an assumption, and the two bonds of one dimer may couple more strongly than neighbours along the row. For a coupling \(J'\) within the dimer, the extra shift of the even biphonon is about \(-4J'^2/U\). With \(|J'|=0.7\) meV it would be about \(-0.2\) meV, far more than the hopping shift of the single chain. The gap to the continuum would still be about 8 meV, but the fine structure of the line would then require both bonds in the model.

The row is also not isolated. On Si(001) the bond across the trench, in the adjacent dimer row, and the far bond of the next dimer in the same row are nearly as close as the neighbour along the row. For point dipoles along the bonds in a rough geometry, their couplings are about \(0.6\) to \(0.8\,J\) and about \(0.4\,J\), depending on where along the bond the dipole is placed. The adjacent rows then lower the even biphonon by a further 0.004 to 0.007 meV and let the pair leave its row. The position near 510 meV and the size of the gap survive, but the mobility found above belongs to a single chain, not to the surface.

The model also leaves out the direct transfer of a pair. If bonds couple through their displacements \(x\), both quanta can pass to a neighbour at once, with amplitude \(-J(x_{02}/x_{01})^2\). Here \(x_{0n}\) is the matrix element between the ground state and the \(n\)th excited state of one bond. It vanishes for \(n=2\) in a harmonic bond, but the Morse bond above has \(x_{02}/x_{01}\simeq-0.098\). The direct amplitude is then \(+0.0014\) meV, against \(-0.0045\) meV from (1). The two partly cancel: the pair bandwidth falls from 0.018 to about 0.012 meV, so the pair band is about 50 rather than 33 times narrower than the one-quantum band. The direct term alone raises \(E(0)\) by about 0.003 meV; with all matrix elements of the displacement coupling between Morse bonds kept, including the pair creation listed below, the rise is about 0.002 meV.

Three further effects, each estimated on its own, are smaller still:

- Second-neighbour hopping of \(J/8\), as for dipoles whose coupling falls as the cube of distance, shifts the pair by about \(-0.0001\) meV, again from (8). If this coupling also acts through the displacements, its direct pair transfer adds about \(+0.0004\) meV at \(K=0\), and the net shift is about \(+0.0003\) meV.
- Coupling through bond displacements also creates and destroys quanta in pairs. In a harmonic chain the \(k=0\) quantum then has energy \(\sqrt{(\hbar\omega_0)^2-4\hbar\omega_0J}\) instead of \(\hbar\omega_0-2J\). Twice the difference, about \(-0.00035\) meV, sets the scale of the effect; the biphonon itself moves by about \(-0.0002\) meV.
- At 300 K the Bose occupation of the stretch is \(4\times10^{-5}\), so a third quantum is rarely nearby.

The line width matters more. It is an input here, not a result: the Si–H bending modes near 77 meV, about 5% occupied at 300 K, lie outside the model and can broaden and shift the stretch. With a rough room-temperature value of 0.1 meV, the gap is 94 line widths, and the model predicts a biphonon line well separated from the continuum. The same width is 5.6 times the pair bandwidth from (7), so coherent motion of the pair along the row is not expected at this temperature. The 146 ps is the time scale of the ideal chain, not a forecast for a warm surface.

The interface between silicon and its oxide in a device breaks the assumption of a regular row of equal bonds. For a bond with no neighbour to couple to, the pair energy is \(-U\), which is 0.018 meV above the chain result. A neighbour whose quantum costs \(\Delta>0\) more, with \(\Delta\) well above \(|J|\), no longer takes over the pair but still shifts it by about \(-2J^2/(U+\Delta)\). Uncertainty in the inputs weighs far more: by (9), changing \(U\) by 1 meV moves the line by nearly 1 meV, and a shift of \(\hbar\omega_0\) enters twice. For such bonds the dependable part of the prediction is a level near \(2\hbar\omega_0-U\), with \(U\) taken from the bond itself.
